# The hydrogen molecular ion from two 1s orbitals with adjustable exponent: verification in Python

```python
"""
Hydrogen molecular ion with fixed protons: two-orbital variational energy.
Orbitals: phi = sqrt(zeta^3/pi) exp(-zeta r), lengths in a0, energies in E_h.
R = proton distance, w = zeta R.  Result under test:
  S = exp(-w)(1+w+w^2/3)             overlap
  j = (1-(1+w)exp(-2w))/w            Coulomb integral / (zeta E_h)
  k = (1+w)exp(-w)                   resonance integral / (zeta E_h)
  E_bonding = zeta^2 t(w) + zeta v(w), proton repulsion included.
Minima: R = 2.49, binding 0.065 (zeta = 1);
        R = 2.00, binding 0.087 (zeta = 1.238).
Independent road: quadrature over the two distances r_a, r_b, with the
kinetic energy from gradients, and a large spheroidal basis as reference.
"""
import numpy as np
from numpy.polynomial import laguerre, legendre
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize, minimize_scalar

# ---------- derived formulas ----------


def sjk(w):
    S = np.exp(-w) * (1 + w + w**2 / 3)
    j = (1 - (1 + w) * np.exp(-2 * w)) / w
    k = (1 + w) * np.exp(-w)
    return S, j, k


def t_and_v(w, sign=1):
    S, j, k = sjk(w)
    t = (0.5 + sign * (k - S / 2)) / (1 + sign * S)
    v = 1 / w - (1 + j + sign * 2 * k) / (1 + sign * S)
    return t, v


def energy(zeta, R, sign=1):
    t, v = t_and_v(zeta * R, sign)
    return zeta**2 * t + zeta * v


def binding_unit_exponent(w):
    S = sjk(w)[0]
    bracket = 2 * w**2 / 3 - 1 - (1 + w) * np.exp(-w)
    return np.exp(-w) * bracket / (w * (1 + S))


def scaled_energy(w):
    t, v = t_and_v(w)
    return -v**2 / (4 * t)


# ---------- integrals from their definition ----------
NODES, WEIGHTS = legendre.leggauss(48)


def quadrature(zeta, R):
    """Volume element 2 pi r_a r_b dr_a dr_b / R, |r_a-R| < r_b < r_a+R."""
    names = ("Naa", "S", "J", "K", "own", "Taa", "Tab")
    total = dict.fromkeys(names, 0.0)
    for low, high in ((0.0, R), (R, R + 30 / zeta)):
        ra = (low + (high - low) * (NODES + 1) / 2)[:, None]
        wa = (WEIGHTS * (high - low) / 2)[:, None]
        half = np.minimum(ra, R)
        rb = np.maximum(ra, R) + half * NODES
        weight = wa * half * WEIGHTS * 2 * np.pi * ra * rb / R
        a = np.sqrt(zeta**3 / np.pi) * np.exp(-zeta * ra)
        b = np.sqrt(zeta**3 / np.pi) * np.exp(-zeta * rb)
        cosine = (ra**2 + rb**2 - R**2) / (2 * ra * rb)
        integrands = (a * a, a * b, a * a / rb, a * b / rb, a * a / ra,
                      zeta**2 * a * a / 2, zeta**2 * a * b * cosine / 2)
        for name, f in zip(names, integrands):
            total[name] += np.sum(weight * f)
    return total


def quadrature_levels(zeta, R):
    q = quadrature(zeta, R)
    haa = q["Taa"] - q["own"] - q["J"]
    hab = q["Tab"] - 2 * q["K"]
    H = np.array([[haa, hab], [hab, haa]])
    N = np.array([[q["Naa"], q["S"]], [q["S"], q["Naa"]]])
    return eigh(H, N, eigvals_only=True) + 1 / R


for zeta, R in ((1.0, 0.8), (1.0, 2.5), (1.3, 2.0), (0.8, 5.0)):
    q = quadrature(zeta, R)
    S, j, k = sjk(zeta * R)
    assert abs(q["Naa"] - 1) < 1e-9
    assert abs(q["S"] - S) < 1e-9
    assert abs(q["J"] - zeta * j) < 1e-9
    assert abs(q["K"] - zeta * k) < 1e-9
    assert abs(q["Taa"] - zeta**2 / 2) < 1e-9
    assert abs(q["Tab"] - zeta**2 * (k - S / 2)) < 1e-9
    low, high = quadrature_levels(zeta, R)
    assert abs(low - energy(zeta, R)) < 1e-8
    assert abs(high - energy(zeta, R, -1)) < 1e-8

# ---------- unit exponent ----------
fit = minimize_scalar(lambda R: -binding_unit_exponent(R),
                      bounds=(1.5, 5), method="bounded",
                      options={"xatol": 1e-10})
R1, D1 = fit.x, -fit.fun
direct = minimize_scalar(lambda R: quadrature_levels(1.0, R)[0],
                         bounds=(1.5, 5), method="bounded",
                         options={"xatol": 1e-9})
assert abs(direct.x - R1) < 2e-5
assert abs(-0.5 - direct.fun - D1) < 1e-8
assert round(R1, 2) == 2.49 and round(D1, 3) == 0.065

crossing = brentq(binding_unit_exponent, 1.0, 2.4)
assert abs(quadrature_levels(1.0, crossing)[0] + 0.5) < 1e-8
for R in np.linspace(0.3, 10, 60):
    q = quadrature(1.0, R)
    low, high = quadrature_levels(1.0, R)
    assert high > -0.5                      # antibonding: repulsive
    assert (low < -0.5) == (R > crossing)   # one crossing only
    assert low > -0.5 - D1 - 1e-8           # global minimum
    unmixed = 1 / R - q["J"]
    assert abs(unmixed - (1 + R) * np.exp(-2 * R) / R) < 1e-8
    if R < 8:                               # above quadrature noise
        assert unmixed > 0

# ---------- free exponent ----------
fit = minimize_scalar(scaled_energy, bounds=(1.5, 5), method="bounded",
                      options={"xatol": 1e-10})
w2, E2 = fit.x, fit.fun
t2, v2 = t_and_v(w2)
zeta2 = -v2 / (2 * t2)
R2, D2 = w2 / zeta2, -0.5 - E2
search = minimize(lambda p: quadrature_levels(p[0], p[1])[0], [1.1, 2.3],
                  method="Nelder-Mead",
                  options={"xatol": 1e-7, "fatol": 1e-13, "maxiter": 500})
assert abs(search.x[0] - zeta2) < 2e-5 and abs(search.x[1] - R2) < 2e-5
assert abs(search.fun - E2) < 1e-8
assert round(R2, 2) == 2.00 and round(D2, 3) == 0.087
assert round(zeta2, 3) == 1.238
for zeta in np.linspace(0.6, 2.2, 17):
    for R in np.linspace(0.4, 8, 20):
        assert quadrature_levels(zeta, R)[0] > E2 - 1e-8

fixed = minimize_scalar(lambda z: energy(z, R1), bounds=(0.8, 2),
                        method="bounded", options={"xatol": 1e-10})
zeta_at_R1, D_at_R1 = fixed.x, -0.5 - fixed.fun
assert D1 < D_at_R1 < D2

# ---------- kinetic and potential parts ----------


def parts(zeta, R):
    q = quadrature(zeta, R)
    kinetic = (q["Taa"] + q["Tab"]) / (q["Naa"] + q["S"])
    return kinetic, quadrature_levels(zeta, R)[0] - kinetic


T1, V1 = parts(1.0, R1)
T2, V2 = parts(zeta2, R2)
assert T1 < 0.5 and V1 > -1.0
assert T2 > 0.5 and V2 < -1.0
assert abs(T2 + E2) < 1e-6 and abs(V2 - 2 * E2) < 1e-6
assert abs(2 * T1 + V1) > 0.1

# ---------- converged reference in spheroidal coordinates ----------


def reference_energy(R, n_lambda=10, n_mu=5, alpha=1.5):
    x, wx = laguerre.laggauss(40)
    lam = 1 + x / (2 * alpha)
    wl = wx / (2 * alpha)
    mu, wm = legendre.leggauss(30)
    F, dF, G, dG = [], [], [], []
    for m in range(n_lambda):
        c = np.eye(n_lambda)[m]
        f = laguerre.lagval(x, c)
        F.append(f)
        slope = laguerre.lagval(x, laguerre.lagder(c))
        dF.append(2 * alpha * (slope - f / 2))
    for n in range(n_mu):
        c = np.eye(2 * n_mu)[2 * n]
        G.append(legendre.legval(mu, c))
        dG.append(legendre.legval(mu, legendre.legder(c)))
    F, dF, G, dG = map(np.array, (F, dF, G, dG))
    one_l, one_m = (F * wl) @ F.T, (G * wm) @ G.T
    N = R**3 / 8 * (np.kron((F * wl * lam**2) @ F.T, one_m)
                    - np.kron(one_l, (G * wm * mu**2) @ G.T))
    H = R / 4 * (np.kron((dF * wl * (lam**2 - 1)) @ dF.T, one_m)
                 + np.kron(one_l, (dG * wm * (1 - mu**2)) @ dG.T))
    H -= R**2 / 2 * np.kron((F * wl * lam) @ F.T, one_m)
    return eigh(H, N, eigvals_only=True)[0] + 1 / R


fit = minimize_scalar(reference_energy, bounds=(1.5, 2.6),
                      method="bounded", options={"xatol": 1e-8})
R_ref, D_ref = fit.x, -0.5 - fit.fun
assert abs(reference_energy(R_ref, 7, 4) - fit.fun) < 1e-6
assert D_ref > D2 > D1
for R in (1.5, R2, R1, 3.0):
    assert reference_energy(R) < energy(1.0, R)

# ---------- SI units ----------
a0 = (4 * np.pi * const.epsilon_0 * const.hbar**2
      / (const.m_e * const.e**2))
Eh = const.e**2 / (4 * np.pi * const.epsilon_0 * a0)
assert abs(a0 / const.value("Bohr radius") - 1) < 1e-7
assert abs(Eh / const.value("Hartree energy") - 1) < 1e-7
pm, eV = a0 * 1e12, Eh / const.e

print(f"a0 = {pm:.4f} pm")
print(f"E_h = {eV:.4f} eV")
print("zeta = 1: R/a0, E_bonding/E_h, E_antibonding/E_h")
for R in (1.0, 1.5, 2.0, 2.5, 3.0, 4.0, 6.0):
    print(f"  {R:.1f}  {energy(1, R):.5f}  {energy(1, R, -1):.5f}")
print(f"zeta = 1: binding starts beyond R = {crossing:.4f} a0")
print("zeta = 1 near minimum: R/a0, D/E_h")
for R in (2.40, 2.49, 2.50, 2.60):
    print(f"  {R:.2f}  {binding_unit_exponent(R):.6f}")
S, j, k = sjk(R1)
print(f"zeta = 1 minimum: R = {R1:.4f} a0")
print(f"  S = {S:.5f} (no unit)")
print(f"  J = {j:.5f} E_h")
print(f"  K = {k:.5f} E_h")
print(f"  proton repulsion = {1 / R1:.5f} E_h")
print(f"  repulsion minus J = {1 / R1 - j:.5f} E_h")
print(f"  total energy = {-0.5 - D1:.5f} E_h")
print(f"  binding D = {D1:.5f} E_h")
print(f"  kinetic = {T1:.5f} E_h, potential = {V1:.5f} E_h")
print(f"  converted: R = {R1 * pm:.1f} pm, D = {D1 * eV:.3f} eV")
print(f"same R, best zeta = {zeta_at_R1:.4f}, D = {D_at_R1:.5f} E_h")
print("free zeta: w, t, v, best zeta, R/a0, E/E_h")
for w in (2.3, 2.4, 2.48, 2.6, 2.7):
    t, v = t_and_v(w)
    z = -v / (2 * t)
    print(f"  {w:.2f} {t:.5f} {v:.5f} {z:.4f} {w / z:.4f}"
          f" {scaled_energy(w):.6f}")
S, j, k = sjk(w2)
print(f"joint minimum: w = {w2:.4f}, zeta = {zeta2:.4f} (no unit)")
print(f"  R = {R2:.4f} a0")
print(f"  S = {S:.5f} (no unit)")
print(f"  J = {zeta2 * j:.5f} E_h")
print(f"  K = {zeta2 * k:.5f} E_h")
print(f"  total energy = {E2:.5f} E_h")
print(f"  binding D = {D2:.5f} E_h")
print(f"  kinetic = {T2:.5f} E_h, potential = {V2:.5f} E_h")
print(f"  converted: R = {R2 * pm:.1f} pm, D = {D2 * eV:.3f} eV")
print(f"converged reference: R = {R_ref:.4f} a0, D = {D_ref:.5f} E_h")
print(f"share of reference D, zeta = 1: {100 * D1 / D_ref:.1f} percent")
print(f"share of reference D, free zeta: {100 * D2 / D_ref:.1f} percent")
print("OK")
```

Running it gives:

```
a0 = 52.9177 pm
E_h = 27.2114 eV
zeta = 1: R/a0, E_bonding/E_h, E_antibonding/E_h
  1.0  -0.28837  0.54540
  1.5  -0.49501  0.07256
  2.0  -0.55377  -0.16085
  2.5  -0.56483  -0.29064
  3.0  -0.55908  -0.36756
  4.0  -0.53687  -0.44489
  6.0  -0.50907  -0.49002
zeta = 1: binding starts beyond R = 1.5246 a0
zeta = 1 near minimum: R/a0, D/E_h
  2.40  0.064542
  2.49  0.064831
  2.50  0.064829
  2.60  0.064496
zeta = 1 minimum: R = 2.4928 a0
  S = 0.46003 (no unit)
  J = 0.39157 E_h
  K = 0.28877 E_h
  proton repulsion = 0.40115 E_h
  repulsion minus J = 0.00958 E_h
  total energy = -0.56483 E_h
  binding D = 0.06483 E_h
  kinetic = 0.38270 E_h, potential = -0.94754 E_h
  converted: R = 131.9 pm, D = 1.764 eV
same R, best zeta = 1.1547, D = 0.07894 E_h
free zeta: w, t, v, best zeta, R/a0, E/E_h
  2.30 0.38274 -0.94623 1.2361 1.8606 -0.584828
  2.40 0.38252 -0.94706 1.2379 1.9387 -0.586195
  2.48 0.38266 -0.94748 1.2380 2.0032 -0.586507
  2.60 0.38335 -0.94785 1.2363 2.1031 -0.585896
  2.70 0.38434 -0.94800 1.2333 2.1893 -0.584580
joint minimum: w = 2.4801, zeta = 1.2380 (no unit)
  R = 2.0033 a0
  S = 0.46308 (no unit)
  J = 0.48700 E_h
  K = 0.36076 E_h
  total energy = -0.58651 E_h
  binding D = 0.08651 E_h
  kinetic = 0.58651 E_h, potential = -1.17301 E_h
  converted: R = 106.0 pm, D = 2.354 eV
converged reference: R = 1.9972 a0, D = 0.10263 E_h
share of reference D, zeta = 1: 63.2 percent
share of reference D, free zeta: 84.3 percent
OK
```
